# Gerchberg-Saxton recovery of pupil phase: monotone descent and wrong limits: a program that tests the result

```python
# Result under test: Gerchberg-Saxton sweeps never increase the amplitude mismatch
#   E = || |V g| - b ||,  but they can stop at a wrong pupil phase.
# g: pupil field of known modulus A and unknown phase; V: isometry from pupil to image samples;
# b: measured image amplitudes (root of intensity), sum b^2 = 1; h: back-projected field.
# Lengths are in nm. Several starts are handled together as columns of g.
import numpy as np
from scipy.optimize import minimize
from scipy.special import j1

rng = np.random.default_rng(7)
wavelength, aperture = 13.5, 0.33
N, radius, focus_step = 23, 5.5, 100.0

# ---------- pupil, wavefront and image maps ----------
axis = np.arange(-5, 6)
X, Y = np.meshgrid(axis, axis, indexing="ij")
inside = X**2 + Y**2 <= radius**2
px, py = X[inside], Y[inside]
n = px.size
A = 1 / np.sqrt(n)
rho2 = (px**2 + py**2) / radius**2
astigmatism = np.sqrt(6) * (px**2 - py**2) / radius**2
spherical = np.sqrt(5) * (6 * rho2**2 - 6 * rho2 + 1)
wavefront = 0.6 * astigmatism + 0.4 * spherical
wavefront = wavefront - wavefront.mean()
phase_true = 2 * np.pi * wavefront / wavelength
g_true = A * np.exp(1j * phase_true)
g_twin = g_true[::-1].conj()      # reversed pixel order is point reflection

kx, ky = np.indices((N, N)).reshape(2, -1)
fourier = np.exp(-2j * np.pi * (np.outer(kx, px) + np.outer(ky, py)) / N) / N


def plane(z):
    path = z * (np.sqrt(1 - aperture**2 * rho2) - 1)
    return fourier * np.exp(2j * np.pi * path / wavelength)


heights = (-focus_step, 0.0, focus_step)
V1 = fourier
V3 = np.vstack([plane(z) for z in heights]) / np.sqrt(3)
b1 = np.abs(V1 @ g_true)[:, None]
b3 = np.abs(V3 @ g_true)[:, None]

embedded = np.zeros((N, N), complex)
embedded[px % N, py % N] = g_true
assert np.allclose(np.fft.fft2(embedded).ravel() / N, V1 @ g_true, atol=1e-12)
for V in (V1, V3):
    assert np.allclose(V.conj().T @ V, np.eye(n), atol=1e-12)


# ---------- algorithm ----------
def mismatch(g, V, b):
    return np.sqrt(np.sum((np.abs(V @ g) - b)**2, axis=0))


def sweeps(g, V, b, count):
    Vh = V.conj().T.copy()
    history = []
    for _ in range(count):
        G = V @ g
        size = np.abs(G)
        history.append(np.sqrt(np.sum((size - b)**2, axis=0)))
        h = Vh @ (b * G / np.maximum(size, 1e-300))
        g = A * h / np.maximum(np.abs(h), 1e-300)
    history.append(mismatch(g, V, b))
    history = np.array(history)
    assert np.all(np.diff(history, axis=0) <= 1e-12)
    return g, history


def error_nm(g, reference):
    ratio = g * reference.conj()
    ratio = ratio * np.exp(-1j * np.angle(ratio.sum()))
    angle = np.angle(ratio)
    return np.std(angle) * wavelength / (2 * np.pi)


def random_field(columns):
    return A * np.exp(2j * np.pi * rng.random((n, columns)))


# ---------- descent chain on data that no pupil phase can reproduce ----------
worst_identity = 0.0
for V in (V1, V3):
    b = rng.random((V.shape[0], 1))
    b /= np.linalg.norm(b)
    g = random_field(1)
    for _ in range(60):
        G = V @ g
        replaced = b * G / np.abs(G)
        h = V.conj().T @ replaced
        new = A * h / np.abs(h)
        E_old, E_new = mismatch(g, V, b)[0], mismatch(new, V, b)[0]
        D = np.linalg.norm(V @ new - replaced)
        assert E_new <= D + 1e-12 and D <= E_old + 1e-12
        delta = np.angle(h * g.conj())
        gain = 2 * np.sum(A * np.abs(h) * (1 - np.cos(delta)))
        worst_identity = max(worst_identity, abs(E_old**2 - D**2 - gain))
        slope2 = np.sum((2 * A * np.abs(h) * np.sin(delta))**2)
        assert slope2 <= 4 * A * (E_old**2 - E_new**2) + 1e-12
        g = new
assert worst_identity < 1e-12


# ---------- slope and curvature of n E^2 for the single focused image ----------
def value_slope(phase):
    g = A * np.exp(1j * phase)
    G = V1 @ g
    size = np.abs(G)
    h = V1.conj().T @ (b1[:, 0] * G / size)
    return n * np.sum((size - b1[:, 0])**2), -2 * n * np.imag(g.conj() * h)


def hessian(phase):
    g = A * np.exp(1j * phase)
    G = V1 @ g
    size = np.abs(G)
    h = V1.conj().T @ (b1[:, 0] * G / size)
    K = np.real((G / size).conj()[:, None] * V1 * g)
    return 2 * n * (np.diag(np.real(g.conj() * h)) - K.T @ ((b1[:, 0] / size)[:, None] * K))


probe, direction = rng.normal(size=n), rng.normal(size=n)
t = 1e-5
fp, sp = value_slope(probe + t * direction)
fm, sm = value_slope(probe - t * direction)
slope_here = value_slope(probe)[1] @ direction
assert abs((fp - fm) / (2 * t) - slope_here) < 1e-5 * (1 + abs(slope_here))
bend = hessian(probe) @ direction
assert np.linalg.norm((sp - sm) / (2 * t) - bend) < 1e-4 * np.linalg.norm(bend)
assert np.linalg.norm(hessian(probe) @ np.ones(n)) < 1e-8

# ---------- twin and symmetry lock ----------
twin_one = mismatch(g_twin[:, None], V1, b1)[0]
twin_three = mismatch(g_twin[:, None], V3, b3)[0]
assert twin_one < 1e-12 and twin_three > 0.01
start = random_field(1)
forward = sweeps(start, V1, b1, 20)[0]
mirrored = sweeps(start[::-1].conj(), V1, b1, 20)[0]
assert np.max(np.abs(mirrored - forward[::-1].conj())) < 1e-6 * A

flat = np.full((n, 1), A, complex)
smallest_flat_image = np.min(np.abs(V1 @ flat))
assert smallest_flat_image > 1e-8
locked, locked_history = sweeps(flat, V1, b1, 5)
lock_drift = np.max(np.abs(locked - flat)) / A
assert lock_drift < 1e-6 and locked_history[-1, 0] > 0.01
flat_bend = phase_true @ hessian(np.zeros(n)) @ phase_true / (phase_true @ phase_true)
assert flat_bend < 0
half_mismatch = mismatch(A * np.exp(0.5j * phase_true)[:, None], V1, b1)[0]

# ---------- many starts with one focused image ----------
random_count, long_run = 16, 3000
plus = A * np.exp(0.5j * phase_true)[:, None]
nudged = A * np.exp(1e-3j * rng.normal(size=(n, 1)))
starts = np.hstack([random_field(random_count), plus, plus.conj(), nudged])
ends, history = sweeps(starts, V1, b1, long_run)
plus_end, minus_end, nudged_end = ends[:, -3], ends[:, -2], ends[:, -1]
assert error_nm(plus_end, g_true) < error_nm(plus_end, g_twin)
assert error_nm(minus_end, g_twin) < error_nm(minus_end, g_true)
stuck = [c for c in range(random_count) if history[-1, c] > 0.01]

# ---------- certify a trap: critical point, positive curvature, E > 0 ----------
traps = []
for c in stuck[:8]:
    phase0 = np.angle(ends[:, c])

    def pinned(p):          # the added term only fixes the free piston
        f, s = value_slope(p)
        shift = np.sum(p - phase0)
        return f + shift**2 / n, s + 2 * shift / n

    fit = minimize(pinned, phase0, jac=True, method="trust-exact",
                   hess=lambda p: hessian(p) + 2 / n,
                   options={"gtol": 1e-8, "maxiter": 100})
    f, s = value_slope(fit.x)
    lowest = np.linalg.eigvalsh(hessian(fit.x) + 2 / n)[0]
    if np.linalg.norm(s) < 1e-5 and np.sqrt(f / n) > 0.01 and lowest > 1e-4:
        traps.append((lowest, c, fit.x))
assert traps, "no strict local minimum found"
lowest, trap_column, trap_phase = max(traps, key=lambda item: item[0])
trap = A * np.exp(1j * trap_phase)[:, None]
trap_mismatch = mismatch(trap, V1, b1)[0]
trap_step = np.max(np.abs(sweeps(trap, V1, b1, 1)[0] - trap)) / A
assert trap_step < 1e-4
kicked = trap * np.exp(0.01j * rng.normal(size=(n, 6)))
kick_history = sweeps(kicked, V1, b1, 1000)[1]
assert np.all(kick_history[0] > trap_mismatch)
assert np.max(np.abs(kick_history[-1] / trap_mismatch - 1)) < 1e-3


def vortices(g):
    grid = np.full((11, 11), np.nan)
    grid[inside] = np.angle(g)
    loop = [grid[:-1, :-1], grid[1:, :-1], grid[1:, 1:], grid[:-1, 1:]]
    turn = sum((loop[(i + 1) % 4] - loop[i] + np.pi) % (2 * np.pi) - np.pi for i in range(4))
    return int(np.sum(np.abs(turn) > np.pi))


# ---------- three planes: clean data and neglected effects ----------
flare, pinhole, photons, focus_offset = 0.03, 20.0, 1e5, 5.0
clean = [np.abs(plane(z) @ g_true)**2 for z in heights]
argument = np.pi * pinhole * aperture * np.sqrt(rho2) / wavelength
safe = np.where(argument > 0, argument, 1.0)
taper = np.where(argument > 0, 2 * j1(safe) / safe, 1.0)
tapered = g_true * taper / np.linalg.norm(g_true * taper)
box = np.sinc(np.fft.fftfreq(N))
pixel_filter = np.outer(box, box)
averaged = [np.fft.ifft2(np.fft.fft2(I.reshape(N, N)) * pixel_filter).real.ravel() for I in clean]
cases = {
    "clean data": clean,
    "flare": [(1 - flare) * I + flare / N**2 for I in clean],
    "finite pinhole": [np.abs(plane(z) @ tapered)**2 for z in heights],
    "pixel averaging": averaged,
    "photon noise": [rng.poisson(photons * I) / photons for I in clean],
    "focus offset": [np.abs(plane(z + focus_offset) @ g_true)**2 for z in heights],
    "clean data, started in trap": clean,
}
columns = []
for images in cases.values():
    scaled = [np.sqrt(np.maximum(I, 0) / np.sum(np.maximum(I, 0)) / 3) for I in images]
    columns.append(np.concatenate(scaled))
data = np.array(columns).T
starts3 = np.hstack([np.repeat(flat, len(cases) - 1, axis=1), trap])
ends3, history3 = sweeps(starts3, V3, data, 2000)
assert error_nm(ends3[:, 0], g_true) < 0.01
longitudinal = np.mean((aperture * px / radius)**2)

# ---------- report ----------
print(f"wavelength {wavelength} nm, numerical aperture {aperture}")
print(f"pupil pixels {n}, image samples per plane {N}x{N}")
print(f"image sample spacing {wavelength * radius / (N * aperture):.2f} nm")
print(f"focus planes at -{focus_step:.0f}, 0, +{focus_step:.0f} nm")
print(f"true wavefront rms {np.std(wavefront):.4f} nm = {np.std(phase_true):.4f} rad")
print(f"largest defect of the gain identity {worst_identity:.1e}")
print(f"twin mismatch: one plane {twin_one:.1e}, three planes {twin_three:.4f}")
print(f"flat start, one plane: mismatch {locked_history[0, 0]:.5f} -> "
      f"{locked_history[-1, 0]:.5f} after 5 sweeps")
print(f"flat start: relative field change {lock_drift:.1e}, error {error_nm(locked[:, 0], g_true):.4f} nm")
print(f"smallest flat-pupil image amplitude {smallest_flat_image:.2e}")
print(f"curvature of n E^2 at flat field along true phase {flat_bend:.4f} per rad^2")
print(f"mismatch at half the true phase {half_mismatch:.5f}")
print(f"One plane, {long_run} sweeps: final mismatch, error to truth, error to twin (nm)")
for label, c in (("start +half truth", -3), ("start -half truth", -2), ("flat + 0.001 rad noise", -1)):
    print(f"  {label}: {history[-1, c]:.2e}, {error_nm(ends[:, c], g_true):.4f}, "
          f"{error_nm(ends[:, c], g_twin):.4f}")
print(f"random starts {random_count}, with final mismatch above 0.01: {len(stuck)}")
print(f"stagnated starts polished {min(len(stuck), 8)}, certified traps {len(traps)}")
print("mismatch of the start that led to the chosen trap:")
for k in (0, 10, 100, 1000, long_run):
    print(f"  sweep {k}: {history[k, trap_column]:.6f}")
print(f"trap mismatch after polishing {trap_mismatch:.6f}")
print(f"trap error to truth {error_nm(trap[:, 0], g_true):.3f} nm, "
      f"to twin {error_nm(trap[:, 0], g_twin):.3f} nm")
print(f"trap lowest curvature of n E^2, piston pinned {lowest:.5f} per rad^2")
print(f"trap relative field change in one sweep {trap_step:.1e}")
print(f"six 0.01 rad kicks: largest mismatch {kick_history[0].max():.6f} -> {kick_history[-1].max():.6f}")
print(f"phase vortices: trap {vortices(trap[:, 0])}, truth {vortices(g_true)}")
print(f"flare {100 * flare:.0f} %, pinhole {pinhole:.0f} nm, photons per plane {photons:.0e}, "
      f"focus offset {focus_offset:.0f} nm")
print("Three planes, 2000 sweeps: final mismatch, wavefront error (nm)")
for c, label in enumerate(cases):
    print(f"  {label}: {history3[-1, c]:.2e}, {error_nm(ends3[:, c], g_true):.4f}")
print(f"longitudinal share of field energy, linear polarization {100 * longitudinal:.2f} %")
print("all good")
```

Printed output:

```
wavelength 13.5 nm, numerical aperture 0.33
pupil pixels 97, image samples per plane 23x23
image sample spacing 9.78 nm
focus planes at -100, 0, +100 nm
true wavefront rms 0.7411 nm = 0.3449 rad
largest defect of the gain identity 3.6e-16
twin mismatch: one plane 1.3e-16, three planes 0.3551
flat start, one plane: mismatch 0.14552 -> 0.14552 after 5 sweeps
flat start: relative field change 6.2e-13, error 0.7411 nm
smallest flat-pupil image amplitude 2.35e-04
curvature of n E^2 at flat field along true phase -1.2981 per rad^2
mismatch at half the true phase 0.09950
One plane, 3000 sweeps: final mismatch, error to truth, error to twin (nm)
  start +half truth: 1.03e-15, 0.0000, 1.4821
  start -half truth: 1.08e-15, 1.4821, 0.0000
  flat + 0.001 rad noise: 1.16e-15, 1.4821, 0.0000
random starts 16, with final mismatch above 0.01: 1
stagnated starts polished 1, certified traps 1
mismatch of the start that led to the chosen trap:
  sweep 0: 1.126695
  sweep 10: 0.090420
  sweep 100: 0.076872
  sweep 1000: 0.076870
  sweep 3000: 0.076870
trap mismatch after polishing 0.076870
trap error to truth 0.596 nm, to twin 1.260 nm
trap lowest curvature of n E^2, piston pinned 0.04456 per rad^2
trap relative field change in one sweep 1.1e-15
six 0.01 rad kicks: largest mismatch 0.077272 -> 0.076870
phase vortices: trap 0, truth 0
flare 3 %, pinhole 20 nm, photons per plane 1e+05, focus offset 5 nm
Three planes, 2000 sweeps: final mismatch, wavefront error (nm)
  clean data: 7.72e-16, 0.0000
  flare: 4.99e-02, 0.0849
  finite pinhole: 6.55e-02, 0.0518
  pixel averaging: 6.23e-02, 0.0427
  photon noise: 3.77e-02, 0.0290
  focus offset: 8.84e-16, 0.0816
  clean data, started in trap: 8.31e-16, 0.0000
longitudinal share of field energy, linear polarization 2.77 %
all good
```
